**Resistance of a barrier film across a via bottom**

The program tests $R=\rho t/w^2$, where $\rho$ is the film resistivity, $t$ its thickness and $w$ the side of the square crossed by the current. It solves current conservation in three dimensions by a finite-volume method and compares the resistance with and without the film. It asserts agreement with the formula for three combinations of thickness and width, and for a film that replaces an equal thickness of copper. For 200 µΩ cm, 2 nm and 20 nm, the output gives 10.00 Ω for an inserted film and 9.75 Ω for the net increase when it replaces copper of 5 µΩ cm. With the side walls coated both with and without the bottom film, the net increase due to the bottom film alone is 10.74 Ω on the finest grid. This leaves out the resistance that the side coating adds by narrowing the copper. The program asserts that this value changes by less than 2% between the two finest grids and lies between the uniform-current estimates for widths of 20 nm and 16 nm. It also prints the sizes of interface, temperature and dimensional effects for rough typical parameters.

## Verification by program

```python
"""Series resistance of a thin barrier film across the bottom of a square via.

Result under test: R = rho * t / w**2
  rho : film resistivity, t : film thickness (the current path length),
  w   : side of the square through which current crosses the film.
The test solves current conservation, div(sigma grad phi) = 0, in three
dimensions for the copper-film-copper stack, with and without the film.
A via whose side walls are also coated is solved in the same way.
"""
import numpy as np
from scipy import constants, sparse

NM = constants.nano
MICROOHM_CM = constants.micro * constants.centi      # in ohm metre

RHO_BARRIER = 200.0     # microohm cm
RHO_COPPER = 5.0        # microohm cm, rough value for a narrow via
THICKNESS = 2           # nm
WIDTH = 20              # nm
PLUG = 20               # nm of copper above the film
LANDING = 10            # nm of copper below the film


def film_resistance(rho, thickness, width):
    """Uniform-current formula; microohm cm and nm in, ohm out."""
    return rho * MICROOHM_CM * thickness * NM / (width * NM) ** 2


def conjugate_gradient(matrix, rhs):
    """Solve a symmetric positive definite system, diagonal preconditioner."""
    inverse_diagonal = 1.0 / matrix.diagonal()
    solution = np.zeros_like(rhs)
    residual = rhs.copy()
    scaled = inverse_diagonal * residual
    direction = scaled.copy()
    product = residual @ scaled
    target = 1e-10 * np.linalg.norm(rhs)
    for _ in range(10000):
        image = matrix @ direction
        step = product / (direction @ image)
        solution += step * direction
        residual -= step * image
        if np.linalg.norm(residual) < target:
            return solution
        scaled = inverse_diagonal * residual
        new_product = residual @ scaled
        direction = scaled + (new_product / product) * direction
        product = new_product
    raise RuntimeError("conjugate gradient did not converge")


def solve_resistance(rho_map, cells_per_nm):
    """End-to-end resistance in ohm; rho_map[z, x, y] is one quadrant."""
    cell = NM / cells_per_nm
    half_cell = rho_map * MICROOHM_CM / (2 * cell)   # centre to face, ohm
    index = np.arange(rho_map.size).reshape(rho_map.shape)
    diagonal = np.zeros(rho_map.size)
    rows, columns, values = [], [], []
    for axis in range(3):
        count = rho_map.shape[axis]
        low, high = np.arange(count - 1), np.arange(1, count)
        first = np.take(index, low, axis).ravel()
        second = np.take(index, high, axis).ravel()
        link = 1 / (np.take(half_cell, low, axis)
                    + np.take(half_cell, high, axis)).ravel()
        rows += [first, second]
        columns += [second, first]
        values += [-link, -link]
        diagonal[first] += link
        diagonal[second] += link
    bottom, top = index[0].ravel(), index[-1].ravel()
    bottom_link = 1 / half_cell[0].ravel()
    top_link = 1 / half_cell[-1].ravel()
    diagonal[bottom] += bottom_link                  # electrode at 0 V
    diagonal[top] += top_link                        # electrode at 1 V
    rhs = np.zeros(rho_map.size)
    rhs[top] = top_link
    everything = index.ravel()
    matrix = sparse.coo_matrix(
        (np.concatenate(values + [diagonal]),
         (np.concatenate(rows + [everything]),
          np.concatenate(columns + [everything])))).tocsr()
    potential = conjugate_gradient(matrix, rhs)
    quadrant_current = np.sum(bottom_link * potential[bottom])
    return 1 / (4 * quadrant_current)


def via_resistance(width, thickness, side_liner, film_present, n):
    """Landing, bottom layer and plug; n is the number of cells per nm."""
    x = (np.arange(width * n // 2) + 0.5) / n
    core = np.maximum(x[:, None], x[None, :]) < width / 2 - side_liner
    plug_slice = np.where(core, RHO_COPPER, RHO_BARRIER)
    copper_slice = np.full(core.shape, RHO_COPPER)
    film_slice = np.full(core.shape, RHO_BARRIER)
    bottom_slice = film_slice if film_present else plug_slice
    slices = ([copper_slice] * (LANDING * n)
              + [bottom_slice] * (thickness * n)
              + [plug_slice] * (PLUG * n))
    return solve_resistance(np.array(slices), n)


# Film inserted between fixed lengths of copper, three geometries
inserted = {}
for width, thickness in ((WIDTH, THICKNESS), (WIDTH, 2 * THICKNESS),
                         (WIDTH // 2, THICKNESS)):
    solved = (via_resistance(width, thickness, 0, True, 1)
              - via_resistance(width, 0, 0, True, 1))
    formula = film_resistance(RHO_BARRIER, thickness, width)
    assert abs(solved / formula - 1) < 1e-5
    inserted[width, thickness] = solved

resistance = film_resistance(RHO_BARRIER, THICKNESS, WIDTH)
assert abs(resistance - 10.0) < 1e-9                 # the value in the topic

# Film replacing an equal thickness of copper
net_formula = film_resistance(RHO_BARRIER - RHO_COPPER, THICKNESS, WIDTH)
net_solved = (via_resistance(WIDTH, THICKNESS, 0, True, 1)
              - via_resistance(WIDTH, THICKNESS, 0, False, 1))
assert abs(net_solved / net_formula - 1) < 1e-5

# Side walls coated too: the copper core is narrower than the opening
core_width = WIDTH - 2 * THICKNESS
net_core = film_resistance(RHO_BARRIER - RHO_COPPER, THICKNESS, core_width)
lined = {n: via_resistance(WIDTH, THICKNESS, THICKNESS, True, n)
         - via_resistance(WIDTH, THICKNESS, THICKNESS, False, n)
         for n in (1, 2, 4)}
# The field is singular at the copper edge, so grid convergence is slow
assert abs(lined[4] - lined[2]) < 0.02 * lined[4]
assert abs(lined[4] - lined[2]) < abs(lined[2] - lined[1])
assert net_formula < lined[4] < net_core

# Sizes of other neglected effects, from rough typical parameters
interface_specific = 5e-12                           # ohm cm2, each interface
area_cm2 = (WIDTH * NM / constants.centi) ** 2
two_interfaces = 2 * interface_specific / area_cm2
temperature_coefficient = 2e-4                       # per K, magnitude
temperature_rise = 80.0                              # K
thermal_change = resistance * temperature_coefficient * temperature_rise
thicker = film_resistance(RHO_BARRIER, 1.1 * THICKNESS, WIDTH)
narrower = film_resistance(RHO_BARRIER, THICKNESS, 0.9 * WIDTH)
copper_plug = film_resistance(RHO_COPPER, PLUG, WIDTH)

print(f"Barrier resistivity: {RHO_BARRIER:.0f} microohm cm")
print(f"Barrier resistivity in SI: {RHO_BARRIER * MICROOHM_CM:.1e} ohm m")
print(f"Barrier thickness: {THICKNESS} nm")
print(f"Via width: {WIDTH} nm")
print(f"Via area: {(WIDTH * NM) ** 2:.1e} m2")
print(f"Film resistance, formula: {resistance:.2f} ohm")
print(f"Film resistance, field solution: "
      f"{inserted[WIDTH, THICKNESS]:.2f} ohm")
print(f"Same with {2 * THICKNESS} nm film, field solution: "
      f"{inserted[WIDTH, 2 * THICKNESS]:.2f} ohm")
print(f"Same with {WIDTH // 2} nm via, field solution: "
      f"{inserted[WIDTH // 2, THICKNESS]:.2f} ohm")
print(f"Copper resistivity (rough): {RHO_COPPER:.0f} microohm cm")
print(f"Copper plug height: {PLUG} nm")
print(f"Copper landing thickness: {LANDING} nm")
print(f"Copper plug resistance, no side liner: {copper_plug:.2f} ohm")
print(f"Net increase if film replaces copper, formula: "
      f"{net_formula:.2f} ohm")
print(f"Net increase if film replaces copper, field solution: "
      f"{net_solved:.2f} ohm")
print(f"Copper core width with side liner: {core_width} nm")
print(f"Net increase, uniform current in core width only: "
      f"{net_core:.2f} ohm")
for n, value in lined.items():
    print(f"Net increase, lined via, grid {1 / n:.2f} nm: {value:.2f} ohm")
print(f"Specific interface resistance (rough): "
      f"{interface_specific:.0e} ohm cm2")
print(f"Two interfaces add: {two_interfaces:.2f} ohm")
print(f"Temperature coefficient, magnitude (rough): "
      f"{temperature_coefficient:.0e} per K")
print(f"Temperature rise: {temperature_rise:.0f} K")
print(f"Change of film resistance on heating, magnitude: "
      f"{thermal_change:.2f} ohm")
print(f"Film resistance if 10% thicker: {thicker:.2f} ohm")
print(f"Film resistance if via 10% narrower: {narrower:.2f} ohm")
print("PASS")
```

Running it gives:

```
Barrier resistivity: 200 microohm cm
Barrier resistivity in SI: 2.0e-06 ohm m
Barrier thickness: 2 nm
Via width: 20 nm
Via area: 4.0e-16 m2
Film resistance, formula: 10.00 ohm
Film resistance, field solution: 10.00 ohm
Same with 4 nm film, field solution: 20.00 ohm
Same with 10 nm via, field solution: 40.00 ohm
Copper resistivity (rough): 5 microohm cm
Copper plug height: 20 nm
Copper landing thickness: 10 nm
Copper plug resistance, no side liner: 2.50 ohm
Net increase if film replaces copper, formula: 9.75 ohm
Net increase if film replaces copper, field solution: 9.75 ohm
Copper core width with side liner: 16 nm
Net increase, uniform current in core width only: 15.23 ohm
Net increase, lined via, grid 1.00 nm: 10.95 ohm
Net increase, lined via, grid 0.50 nm: 10.80 ohm
Net increase, lined via, grid 0.25 nm: 10.74 ohm
Specific interface resistance (rough): 5e-12 ohm cm2
Two interfaces add: 2.50 ohm
Temperature coefficient, magnitude (rough): 2e-04 per K
Temperature rise: 80 K
Change of film resistance on heating, magnitude: 0.16 ohm
Film resistance if 10% thicker: 11.00 ohm
Film resistance if via 10% narrower: 12.35 ohm
PASS
```
